# Threshold above flat band in a silicon MOS capacitor: a numerical check

```python
"""Threshold of a metal/SiO2/p-Si capacitor, measured from flat band.

Result under test:
    V_T - V_FB = 2 phi_F + sqrt(2 eps_s q N 2 phi_F) / C_ox
N      acceptor density            n_i    intrinsic carrier density
phi_F  (kT/q) asinh(N / 2 n_i)     C_ox   oxide capacitance per area
eps_s  permittivity of silicon     q      elementary charge
Threshold: surface electron density = bulk hole density.
The formula is compared with a grid solution of the full nonlinear
Poisson equation with Boltzmann electrons and holes.
u denotes the potential in units of kT/q, zero in the neutral bulk.
Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
temperature = 300.0
v_thermal = const.k * temperature / q
acceptors = 1e17 * 1e6
n_intrinsic = 1.0e10 * 1e6
t_oxide = 5e-9
kappa_si, kappa_ox = 11.7, 3.9
eps_si = kappa_si * const.epsilon_0
c_oxide = kappa_ox * const.epsilon_0 / t_oxide


def threshold_formula(n_i):
    """Return phi_F, sheet charge and threshold bias above flat band."""
    phi_f = v_thermal * np.arcsinh(acceptors / (2 * n_i))
    charge = np.sqrt(2 * eps_si * q * acceptors * 2 * phi_f)
    return phi_f, charge, 2 * phi_f + charge / c_oxide


phi_f, charge_formula, bias_formula = threshold_formula(n_intrinsic)
u_f = phi_f / v_thermal
p_bulk = n_intrinsic * np.exp(u_f)
n_bulk = n_intrinsic * np.exp(-u_f)
width = np.sqrt(2 * eps_si * 2 * phi_f / (q * acceptors))
field_surface = charge_formula / eps_si


def net_charge(u):
    """Negative charge density divided by q N."""
    return 1 + (n_bulk * np.exp(u) - p_bulk * np.exp(-u)) / acceptors


# Grid for the semiconductor; the last point is the neutral bulk, u = 0.
depth = 400e-9
intervals = 4000
step = depth / intervals
x = step * np.arange(intervals)
debye_squared = eps_si * v_thermal / (q * acceptors)
a = step**2 / debye_squared
b = c_oxide * step / eps_si


def solve_poisson(bias):
    """Damped Newton solution u(x) at a given bias above flat band."""
    u = 2 * u_f * np.clip(1 - x / width, 0, None)**2
    for _ in range(200):
        slope = (n_bulk * np.exp(u) + p_bulk * np.exp(-u)) / acceptors
        source = a * net_charge(u)
        residual = -2 * u - source
        residual[1:] += u[:-1]
        residual[:-1] += u[1:]
        # Half cell at the surface, fed by the oxide displacement.
        residual[0] = (u[1] - u[0] + b * (bias / v_thermal - u[0])
                       - source[0] / 2)
        bands = np.ones((3, intervals))
        bands[1] = -2 - a * slope
        bands[1, 0] = -1 - b - a * slope[0] / 2
        change = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(change))
        u = u + change * min(1.0, 2.0 / largest) if largest > 0 else u
        if largest < 1e-7:
            return u
    raise RuntimeError("Poisson solver did not converge")


def sheet_integral(density):
    """Trapezoidal integral over depth; density vanishes in the bulk."""
    return step * (np.sum(density) - density[0] / 2)


def electron_sheet(u):
    return sheet_integral(n_bulk * (np.exp(u) - 1))


def log_density_ratio(bias):
    """log(surface electron density / bulk hole density)."""
    return np.log(n_bulk * np.exp(solve_poisson(bias)[0]) / p_bulk)


# Threshold found from its definition on the grid.
bias_grid = brentq(log_density_ratio, 0.8, 1.3, xtol=1e-8)
u_threshold = solve_poisson(bias_grid)
charge_grid = q * acceptors * sheet_integral(net_charge(u_threshold))
electrons_grid = electron_sheet(u_threshold)
electrons_estimate = p_bulk * v_thermal / field_surface
holes_left = charge_formula / q - (charge_grid / q - electrons_grid)

assert abs(bias_grid - bias_formula) < 1e-4
assert abs(bias_grid - 1.07) < 0.005
assert abs(charge_grid / charge_formula - 1) < 1e-3
assert abs(electrons_estimate / electrons_grid - 1) < 0.05
assert abs(holes_left / electrons_grid - 1) < 0.05
assert abs(u_f - np.log(acceptors / n_intrinsic)) < 1e-10

# Carrier terms cancel at threshold, but not in ordinary depletion.
u_dep = 1.5 * u_f
integral_threshold = quad(net_charge, 0, 2 * u_f, epsabs=1e-10)[0]
integral_depletion = quad(net_charge, 0, u_dep, epsabs=1e-10)[0]
assert abs(integral_threshold - 2 * u_f) < 1e-7
assert abs(integral_depletion - (u_dep - 1)) < 1e-3

# Behaviour on both sides of threshold.
offset = 0.3
u_below = solve_poisson(bias_grid - offset)
u_above = solve_poisson(bias_grid + offset)
psi_below, psi_mid, psi_above = (
    v_thermal * u[0] for u in (u_below, u_threshold, u_above))
rise_below = psi_mid - psi_below
rise_above = psi_above - psi_mid
assert 0 < rise_above < 0.6 * rise_below
assert electron_sheet(u_above) > 10 * electrons_grid

phi_alt, charge_alt, bias_alt = threshold_formula(1.5 * n_intrinsic)

print(f"Temperature: {temperature:.0f} K")
print(f"Acceptor density: {acceptors / 1e6:.1e} cm^-3")
print(f"Intrinsic density: {n_intrinsic / 1e6:.1e} cm^-3")
print(f"Oxide thickness: {t_oxide * 1e9:.1f} nm")
print(f"Relative permittivity Si: {kappa_si} (dimensionless)")
print(f"Relative permittivity SiO2: {kappa_ox} (dimensionless)")
print(f"Thermal voltage kT/q: {v_thermal:.6f} V")
print(f"u_F: {u_f:.4f} (dimensionless)")
print(f"phi_F: {phi_f:.4f} V")
print(f"Surface potential 2 phi_F: {2 * phi_f:.4f} V")
print(f"Depletion width: {width * 1e9:.1f} nm")
print(f"Surface field in Si: {field_surface / 1e8:.4f} MV/cm")
print(f"Charge per area, formula: {charge_formula * 100:.4f} uC/cm^2")
print(f"Charge per area, grid: {charge_grid * 100:.4f} uC/cm^2")
print(f"Oxide capacitance: {c_oxide * 100:.4f} uF/cm^2")
print(f"Oxide voltage drop: {charge_formula / c_oxide:.4f} V")
print(f"Threshold above flat band, formula: {bias_formula:.4f} V")
print(f"Threshold above flat band, grid: {bias_grid:.4f} V")
print(f"Same formula, n_i = {1.5 * n_intrinsic / 1e6:.1e} cm^-3: "
      f"{bias_alt:.4f} V")
print(f"Charge integral at u = 2 u_F: {integral_threshold:.4f} "
      f"against u = {2 * u_f:.4f} (dimensionless)")
print(f"Charge integral at u = 1.5 u_F: {integral_depletion:.4f} "
      f"against u = {u_dep:.4f} (dimensionless)")
print(f"Total sheet density N W: {charge_formula / q / 1e4:.4e} cm^-2")
print(f"Electron sheet, grid: {electrons_grid / 1e4:.3e} cm^-2")
print(f"Electron sheet, estimate: {electrons_estimate / 1e4:.3e} cm^-2")
print(f"Shortfall of hole depletion below N W: "
      f"{holes_left / 1e4:.3e} cm^-2")
print(f"Electron share of charge: "
      f"{100 * q * electrons_grid / charge_grid:.2f} %")
print(f"Bias offset for comparison: {offset:.1f} V")
print(f"Surface potential below threshold: {psi_below:.4f} V")
print(f"Surface potential above threshold: {psi_above:.4f} V")
print(f"Surface potential rise up to threshold: {rise_below:.4f} V")
print(f"Surface potential rise beyond threshold: {rise_above:.4f} V")
print(f"Electron sheet below threshold: "
      f"{electron_sheet(u_below) / 1e4:.3e} cm^-2")
print(f"Electron sheet above threshold: "
      f"{electron_sheet(u_above) / 1e4:.3e} cm^-2")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 300 K
Acceptor density: 1.0e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Oxide thickness: 5.0 nm
Relative permittivity Si: 11.7 (dimensionless)
Relative permittivity SiO2: 3.9 (dimensionless)
Thermal voltage kT/q: 0.025852 V
u_F: 16.1181 (dimensionless)
phi_F: 0.4167 V
Surface potential 2 phi_F: 0.8334 V
Depletion width: 103.8 nm
Surface field in Si: 0.1606 MV/cm
Charge per area, formula: 0.1663 uC/cm^2
Charge per area, grid: 0.1663 uC/cm^2
Oxide capacitance: 0.6906 uF/cm^2
Oxide voltage drop: 0.2408 V
Threshold above flat band, formula: 1.0742 V
Threshold above flat band, grid: 1.0742 V
Same formula, n_i = 1.5e+10 cm^-3: 1.0502 V
Charge integral at u = 2 u_F: 32.2362 against u = 32.2362 (dimensionless)
Charge integral at u = 1.5 u_F: 23.1775 against u = 24.1771 (dimensionless)
Total sheet density N W: 1.0381e+12 cm^-2
Electron sheet, grid: 1.651e+10 cm^-2
Electron sheet, estimate: 1.610e+10 cm^-2
Shortfall of hole depletion below N W: 1.650e+10 cm^-2
Electron share of charge: 1.59 %
Bias offset for comparison: 0.3 V
Surface potential below threshold: 0.5781 V
Surface potential above threshold: 0.9425 V
Surface potential rise up to threshold: 0.2552 V
Surface potential rise beyond threshold: 0.1091 V
Electron sheet below threshold: 1.046e+06 cm^-2
Electron sheet above threshold: 7.820e+11 cm^-2
ALL CHECKS PASSED
```
